# Mean log transmission and localisation of phonons with uniformly random phases: a program that tests the result

```python
"""
Result under test: for scatterers in one coherent channel, separated by gaps
whose round-trip phases are independent and uniform, the mean of ln T adds:
    <ln T_N> = N ln T_1,   localisation length xi = 2 d / ln(1/T_1),
with typical transmission exp(-2 L / xi), L = N d.
T_1, R_1 = 1 - T_1: transmission and reflection of one layer; d: mean period.
Phonons are longitudinal elastic waves at normal incidence on thin layers.
Units: nm, THz, km/s, g/cm3 (THz * nm = km/s, so phases need no factor).
A wave state is (u, w): displacement u and scaled stress w = stress/(omega Z),
with Z the host impedance; 2x2 matrices are tuples (a, b, c, d) by rows.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import spence

# Host: rough typical values for SiC. Layer: round model values.
rho_host, v_host = 3.2, 12.5
rho_layer, v_layer = 3.0, 8.0
thickness = 1.0
freq = 1.0
gap_min, gap_width = 20.0, 12.5
Z_host, Z_layer = rho_host * v_host, rho_layer * v_layer
wavelength = v_host / freq
period = gap_min + gap_width / 2 + thickness


def dilog(x):
    return spence(1 - x)


def slab(length, f, rho, v):
    phase = 2 * np.pi * f * length / v
    ratio = rho * v / Z_host
    c, s = np.cos(phase), np.sin(phase)
    return (c, s / ratio, -ratio * s, c)


def mul(A, B):
    return (A[0] * B[0] + A[1] * B[2], A[0] * B[1] + A[1] * B[3],
            A[2] * B[0] + A[3] * B[2], A[2] * B[1] + A[3] * B[3])


def transmission(M):
    a, b, c, d = M
    return 4 / np.abs(a + d + 1j * (c - b))**2


def reflections(M):
    """Reflection amplitudes for waves from the left and from the right."""
    a, b, c, d = M
    den = a + d + 1j * (c - b)
    return (d - a - 1j * (b + c)) / den, (a - d - 1j * (b + c)) / den


def layer_T(f, a):
    """Closed formula for the transmission of one layer."""
    mismatch = Z_host / Z_layer - Z_layer / Z_host
    return 1 / (1 + mismatch**2 / 4 * np.sin(2 * np.pi * f * a / v_layer)**2)


T1 = layer_T(freq, thickness)
R1 = 1 - T1
rate = -np.log(T1)
xi = 2 * period / rate

# --- One layer: integrate the elastic equations in SI units.
omega = 2 * np.pi * freq * 1e12
rho2, v2 = rho_layer * 1e3, v_layer * 1e3
Z1_si = Z_host * 1e6


def elastic(x, y):
    return np.array([y[1] / (rho2 * v2**2), -rho2 * omega**2 * y[0]])


start = np.array([1.0 + 0j, 1j * omega * Z1_si])
sol = solve_ivp(elastic, (thickness * 1e-9, 0.0), start, method="DOP853",
                rtol=1e-10, atol=np.array([1e-12, 1e-12 * omega * Z1_si]))
u0, stress0 = sol.y[:, -1]
incident = (u0 + stress0 / (1j * omega * Z1_si)) / 2
T1_ode = 1 / abs(incident)**2
assert abs(T1_ode - T1) < 1e-7

# --- Composition of an asymmetric left block with one more layer.
layer = slab(thickness, freq, rho_layer, v_layer)
left = mul(slab(1.7, freq, rho_layer, v_layer),
           mul(slab(3.3, freq, rho_host, v_host), layer))
for gap in (0.4, 2.1, 5.0):
    direct = transmission(mul(layer, mul(slab(gap, freq, rho_host, v_host),
                                         left)))
    trip = np.exp(4j * np.pi * freq * gap / v_host)
    z = reflections(left)[1] * reflections(layer)[0] * trip
    formula = transmission(left) * T1 / abs(1 - z)**2
    assert abs(direct - formula) < 1e-12

# --- Phase average of the interference logarithm, and its variance.
rho_test = 0.9


def log_term(p):
    return np.log(abs(1 - rho_test * np.exp(1j * p))**2)


mean_log = quad(log_term, 0, np.pi, epsabs=1e-11)[0] / np.pi
var_log = quad(lambda p: log_term(p)**2, 0, np.pi, epsabs=1e-11)[0] / np.pi
assert abs(mean_log) < 1e-8
assert abs(var_log - 2 * dilog(rho_test**2)) < 1e-8


# --- Four layers: full quadrature over the three gap phases.
def quadrature_chain(widths, v=v_layer, points=40):
    """ln T of the first 1, 2, ... layers on a uniform grid of gaps."""
    gaps = gap_min + wavelength / 2 * np.arange(points) / points
    M = slab(widths[0], freq, rho_layer, v)
    logs = [np.log(transmission(M))]
    for j, a in enumerate(widths[1:]):
        shape = [1] * (len(widths) - 1)
        shape[j] = points
        spacer = slab(gaps.reshape(shape), freq, rho_host, v_host)
        M = mul(slab(a, freq, rho_layer, v), mul(spacer, M))
        logs.append(np.log(transmission(M)))
    return logs


logs = quadrature_chain([thickness] * 4)
mean4 = np.mean(logs[3])
assert abs(mean4 - 4 * np.log(T1)) < 1e-9
var4 = np.var(logs[3])
var4_formula = 2 * sum(np.mean(dilog(R1 * (1 - np.exp(x))))
                       for x in logs[:3])
assert abs(var4 - var4_formula) < 1e-9
assert var4 < 2 * 3 * dilog(R1)
inverse4 = np.mean(np.exp(-logs[3]))
assert abs(inverse4 - ((2 / T1 - 1)**4 + 1) / 2) < 1e-9

# Unequal layers: the single logarithms still add.
unequal = [0.5, 1.0, 1.25, 2.0]
mean_unequal = np.mean(quadrature_chain(unequal)[3])
assert abs(mean_unequal - sum(np.log(layer_T(freq, a)) for a in unequal)) < 1e-9

# Absorbing layers: additivity holds, but the decay is not only reflection.
v_lossy = v_layer * (1 - 0.03j)
lossy = slab(thickness, freq, rho_layer, v_lossy)
T_lossy = transmission(lossy)
absorbed = 1 - T_lossy - abs(reflections(lossy)[0])**2
assert absorbed > 0.01
mean_lossy = np.mean(quadrature_chain([thickness] * 4, v_lossy)[3])
assert abs(mean_lossy - 4 * np.log(T_lossy)) < 1e-9

# --- Long random chains with real gap lengths.
rng = np.random.default_rng(12345)
samples = 10000
marks = (40, 100, 300)


def random_chain(f, low, width, count=samples):
    single = slab(thickness, f, rho_layer, v_layer)
    M, out = single, {}
    for n in range(2, max(marks) + 1):
        gap = low + width * rng.random(count)
        M = mul(single, mul(slab(gap, f, rho_host, v_host), M))
        if n in marks:
            out[n] = np.log(transmission(M))
    return out


def decay_rate(chain):
    diff = (chain[100] - chain[300]) / 200
    return diff.mean(), diff.std() / np.sqrt(len(diff))


chain = random_chain(freq, gap_min, gap_width)
for n in marks:
    error = chain[n].std() / np.sqrt(samples)
    assert abs(chain[n].mean() + n * rate) < 5 * error
    assert chain[n].var() < 2 * (n - 1) * dilog(R1) * 1.1  # sampling noise
var_slope = (chain[300].var() - chain[100].var()) / 200
# Sampling error of this slope is about 2 percent.
assert abs(var_slope / (2 * dilog(R1)) - 1) < 0.10
relative_spread = {n: chain[n].std() / abs(chain[n].mean()) for n in marks}
assert relative_spread[300] < relative_spread[40] / 2

# Intensities added without interference, layer by layer.
T_incoherent = T1
for _ in range(39):
    T_incoherent = T_incoherent * T1 / (1 - (1 - T_incoherent) * R1)
assert abs(T_incoherent - 1 / (1 + 40 * R1 / T1)) < 1e-12

# --- Cases in which the phases are not uniform.
centre = gap_min + gap_width / 2
periodic_rate = decay_rate(random_chain(freq, centre, 0.0, 2))[0]
assert abs(periodic_rate) < 0.01 * rate
narrow_rate, narrow_error = decay_rate(random_chain(freq, centre - 0.5, 1.0))
assert narrow_rate < 0.8 * rate
half = random_chain(0.5, gap_min, gap_width)
half_rate = -half[300].mean() / 300
half_error = half[300].std() / np.sqrt(samples) / 300
assert abs(half_rate + np.log(layer_T(0.5, thickness))) < 5 * half_error
off = {f: decay_rate(random_chain(f, gap_min, gap_width)) for f in (0.75, 1.25)}

# --- Sizes of neglected effects (order-of-magnitude estimates, rough inputs).
temperature = 300.0
heat_capacity = 2.2e6     # J/(m3 K)
conductivity = 350.0      # W/(m K)
gruneisen = 1.0
v_si = v_host * 1e3
tau_thermal = 3 * conductivity / (heat_capacity * v_si**2)
strength = (gruneisen**2 * heat_capacity * temperature
            / (rho_host * 1e3 * v_si**2))
damping = strength * omega**2 * tau_thermal / (1 + (omega * tau_thermal)**2)
path_um = v_si / damping * 1e6
path_worst_um = v_si / (strength * omega / 2) * 1e6
roughness = 0.2
k1, k2 = 2 * np.pi * freq / v_host, 2 * np.pi * freq / v_layer
R_face = ((Z_host - Z_layer) / (Z_host + Z_layer))**2
rough_loss = 2 * ((1 - R_face) * ((k2 - k1) * roughness)**2
                  + R_face * (2 * k2 * roughness)**2)
plane = 0.25
dispersion = (k1 * plane)**2 / 24
step_rate = np.mean([-np.log(layer_T(freq, thickness + s))
                     for s in (-plane, 0, plane)])
angle = 5.0
mode_share = np.sin(np.radians(angle))**2
heat_share = (4 * np.pi / 3 * (freq * 1e12 / v_si)**3 * const.k
              / heat_capacity)
quantum = const.h * freq * 1e12 / const.e * 1e3
thermal = const.k * temperature / const.e * 1e3

print(f"SiC density, rough: {rho_host} g/cm3; sound speed: {v_host} km/s")
print(f"model layer density: {rho_layer} g/cm3; speed: {v_layer} km/s")
print(f"layer thickness: {thickness} nm; frequency: {freq} THz")
print(f"impedances (g/cm3 km/s): host {Z_host:.1f}, layer {Z_layer:.1f}")
print(f"wavelength in host: {wavelength:.2f} nm")
print(f"gap range: {gap_min} to {gap_min + gap_width} nm")
print(f"mean period d: {period:.2f} nm")
print(f"phase across layer: {k2 * thickness:.4f} rad")
print(f"T1 from formula: {T1:.6f}; from integration: {T1_ode:.6f}")
print(f"R1: {R1:.6f}")
print(f"ln(1/T1) per layer: {rate:.6f}")
print(f"localisation length xi: {xi:.1f} nm = {xi / 1000:.3f} um")
print(f"intensity decay length xi/2: {xi / 2:.1f} nm")
print(f"4 layers, quadrature mean ln T: {mean4:.8f}")
print(f"4 layers, 4 ln T1: {4 * np.log(T1):.8f}")
print(f"4 layers, variance: {var4:.8f}; dilog sum: {var4_formula:.8f}")
print(f"4 layers, mean of 1/T: {inverse4:.6f}")
print(f"unequal layers {unequal} nm, mean ln T: {mean_unequal:.6f}")
print(f"absorbing layer: T {T_lossy:.5f}, absorbed share {absorbed:.5f}")
print(f"4 absorbing layers, mean ln T: {mean_lossy:.6f}")
print(f"random samples: {samples}")
for n in marks:
    err = chain[n].std() / np.sqrt(samples)
    print(f"N={n}: mean ln T {chain[n].mean():.3f} +- {err:.3f}, "
          f"N ln T1 {-n * rate:.3f}, spread/mean {relative_spread[n]:.3f}")
print(f"variance per layer: sampled {var_slope:.4f}, "
      f"2 Li2(R1) {2 * dilog(R1):.4f}")
T40 = np.exp(chain[40])
print(f"40 layers, mean length: {40 * period:.0f} nm")
print(f"40 layers, typical T = T1^40: {T1**40:.5f}")
print(f"40 layers, median T: {np.median(T40):.5f}")
print(f"40 layers, mean T: {T40.mean():.5f} "
      f"+- {T40.std() / np.sqrt(samples):.5f}")
print(f"40 layers, T without interference: {T_incoherent:.5f}")
print(f"40 layers, 1/<1/T>: {2 / ((2 / T1 - 1)**40 + 1):.3e}")
print(f"periodic gaps {centre} nm, decay per layer: {periodic_rate:.6f}")
print(f"gaps spread over 1 nm, decay per layer: {narrow_rate:.5f} "
      f"+- {narrow_error:.5f}")
print(f"0.5 THz: decay {half_rate:.5f} +- {half_error:.5f}, "
      f"ln(1/T1) {-np.log(layer_T(0.5, thickness)):.5f}")
for f, (value, err) in off.items():
    print(f"{f} THz: decay {value:.5f} +- {err:.5f}, "
          f"ln(1/T1) {-np.log(layer_T(f, thickness)):.5f}")
print(f"rough inputs: {temperature:.0f} K, {heat_capacity / 1e6} J/(cm3 K), "
      f"{conductivity:.0f} W/(m K), Grueneisen {gruneisen}")
print(f"thermal relaxation time: {tau_thermal * 1e12:.2f} ps")
print(f"anharmonic path: {path_um:.1f} um; worst case {path_worst_um:.1f} um")
print(f"(xi/2)/path: {xi / 2000 / path_um:.4f}; "
      f"worst case {xi / 2000 / path_worst_um:.4f}")
print(f"roughness {roughness} nm: diffuse loss per layer {rough_loss:.4f}, "
      f"relative to ln(1/T1) {rough_loss / rate:.3f}")
print(f"lattice plane spacing, rough: {plane} nm; "
      f"relative dispersion shift {dispersion:.1e}")
print(f"thickness steps of {plane} nm: mean ln(1/T1) {step_rate:.5f}")
print(f"mode conversion scale sin^2 at {angle:.0f} deg: {mode_share:.4f}")
print(f"phonon energy: {quantum:.2f} meV; kT: {thermal:.2f} meV")
print(f"heat capacity share of these modes below 1 THz: {heat_share:.1e}")
print("all tests passed")
```

Printed output:

```
SiC density, rough: 3.2 g/cm3; sound speed: 12.5 km/s
model layer density: 3.0 g/cm3; speed: 8.0 km/s
layer thickness: 1.0 nm; frequency: 1.0 THz
impedances (g/cm3 km/s): host 40.0, layer 24.0
wavelength in host: 12.50 nm
gap range: 20.0 to 32.5 nm
mean period d: 27.25 nm
phase across layer: 0.7854 rad
T1 from formula: 0.875486; from integration: 0.875486
R1: 0.124514
ln(1/T1) per layer: 0.132976
localisation length xi: 409.8 nm = 0.410 um
intensity decay length xi/2: 204.9 nm
4 layers, quadrature mean ln T: -0.53190273
4 layers, 4 ln T1: -0.53190273
4 layers, variance: 0.16278532; dilog sum: 0.16278532
4 layers, mean of 1/T: 1.860916
unequal layers [0.5, 1.0, 1.25, 2.0] nm, mean ln T: -0.603638
absorbing layer: T 0.82516, absorbed share 0.05737
4 absorbing layers, mean ln T: -0.768716
random samples: 10000
N=40: mean ln T -5.331 +- 0.027, N ln T1 -5.319, spread/mean 0.506
N=100: mean ln T -13.297 +- 0.048, N ln T1 -13.298, spread/mean 0.359
N=300: mean ln T -39.861 +- 0.086, N ln T1 -39.893, spread/mean 0.216
variance per layer: sampled 0.2556, 2 Li2(R1) 0.2572
40 layers, mean length: 1090 nm
40 layers, typical T = T1^40: 0.00490
40 layers, median T: 0.00530
40 layers, mean T: 0.05742 +- 0.00136
40 layers, T without interference: 0.14950
40 layers, 1/<1/T>: 8.962e-05
periodic gaps 26.25 nm, decay per layer: 0.000232
gaps spread over 1 nm, decay per layer: 0.00306 +- 0.00004
0.5 THz: decay 0.04079 +- 0.00015, ln(1/T1) 0.04081
0.75 THz: decay 0.10256 +- 0.00032, ln(1/T1) 0.08415
1.25 THz: decay 0.14526 +- 0.00037, ln(1/T1) 0.17952
rough inputs: 300 K, 2.2 J/(cm3 K), 350 W/(m K), Grueneisen 1.0
thermal relaxation time: 3.05 ps
anharmonic path: 29.0 um; worst case 3.0 um
(xi/2)/path: 0.0071; worst case 0.0680
roughness 0.2 nm: diffuse loss per layer 0.0183, relative to ln(1/T1) 0.138
lattice plane spacing, rough: 0.25 nm; relative dispersion shift 6.6e-04
thickness steps of 0.25 nm: mean ln(1/T1) 0.13222
mode conversion scale sin^2 at 5 deg: 0.0076
phonon energy: 4.14 meV; kT: 25.85 meV
heat capacity share of these modes below 1 THz: 1.3e-05
all tests passed
```
